**Fractional parentage of p³: 6j formula against explicit permutations**

The program tests the coefficients \(c_i\) that expand each p³ term \(LS\) in parents \(\bar L_i\bar S_i\) of p² coupled to a third p electron. It obtains the products \(c_ic_j\) from an exact formula in 6j symbols, and asserts that this formula agrees with explicit electron permutations in the 216-dimensional product space, for every projection \(M\) and \(M_S\). The squared weights on ¹S, ³P, ¹D are 2/9, 1/2, 5/18 for ²P; 0, 1/2, 1/2 for ²D; and 0, 1, 0 for ⁴S. The program also asserts that these three terms account for all 20 antisymmetric states, and that the mean number of ¹S pairs is 2/3 in ²P and zero in the other two. With Slater integrals \(F^0=16\) eV and \(F^2=10\) eV, the parentage energies are 42, 45.6 and 48 eV for ⁴S, ²D and ²P. Direct diagonalization, with angular integrals from quadrature, gives the same levels with degeneracies 4, 10 and 6. The printed ratio of the two term intervals is 0.666667, in agreement with the asserted value 2/3.

## Numerical check

```python
"""
Fractional parentage of p^3 in LS coupling.

Result under test: |p^3 LS> = sum_i c_i |(p^2 Lb_i Sb_i), p; LS>, where
  c_i c_j = A_ij = [delta_ij + 2 sqrt(g_i g_j) W_orb W_spin] / 3,
  g = (2Lb+1)(2Sb+1),
  W_orb = 6j{1 1 Lb_i; 1 L Lb_j},  W_spin = 6j{1/2 1/2 Sb_i; 1/2 S Sb_j}.
Squared weights on (1S, 3P, 1D): 2P -> 2/9, 1/2, 5/18; 2D -> 0, 1/2, 1/2;
4S -> 0, 1, 0.  Lb, Sb: parent quantum numbers; L, S: those of p^3.
Independent road: explicit permutations of three electrons in the
6*6*6 = 216 dimensional product space, with Clebsch-Gordan coupled states.
F0, F2: Slater integrals of the Coulomb repulsion, in eV.
"""
from functools import lru_cache
import numpy as np
import sympy as sp
from sympy.physics.wigner import clebsch_gordan, wigner_6j

HALF = sp.Rational(1, 2)
PARENTS = [(0, 0), (1, 1), (2, 0)]


def term_name(L, S):
    return f"{int(2 * S + 1)}{'SPDF'[L]}"


def parents_of(L, S):
    return [(Lb, Sb) for Lb, Sb in PARENTS
            if abs(L - 1) <= Lb <= L + 1 and abs(S - HALF) <= Sb <= S + HALF]


def sixj_pair(L, S, p, q):
    orbital = wigner_6j(1, 1, p[0], 1, L, q[0])
    spin = wigner_6j(HALF, HALF, p[1], HALF, S, q[1])
    return orbital, spin


def parentage_projector(L, S):
    """Exact matrix A_ij from the 6j formula."""
    par = parents_of(L, S)

    def entry(i, j):
        p, q = par[i], par[j]
        orbital, spin = sixj_pair(L, S, p, q)
        g = (2*p[0]+1) * (2*p[1]+1) * (2*q[0]+1) * (2*q[1]+1)
        return sp.simplify((int(i == j) + 2*sp.sqrt(g)*orbital*spin) / 3)
    return sp.Matrix(len(par), len(par), entry)


# ---------- explicit three-electron product space ----------
@lru_cache(maxsize=None)
def cg(j1, j2, J, m1, m2, M):
    return float(clebsch_gordan(j1, j2, J, m1, m2, M))


@lru_cache(maxsize=None)
def coupled(j, J12, J, M):
    """Tensor of |(j j)J12, j; J M> over the three projections."""
    dim = int(2 * j + 1)
    out = np.zeros((dim, dim, dim))
    for a in range(dim):
        for b in range(dim):
            m1, m2 = j - a, j - b
            m12 = m1 + m2
            m3 = M - m12
            if abs(m12) <= J12 and abs(m3) <= j:
                out[a, b, int(j - m3)] = (cg(j, j, J12, m1, m2, m12)
                                          * cg(J12, j, J, m12, m3, M))
    return out


def parent_states(L, S, M, MS):
    """Columns: the coupled states built on each allowed parent."""
    cols = []
    for Lb, Sb in parents_of(L, S):
        orb = coupled(sp.Integer(1), Lb, L, M)
        spn = coupled(HALF, Sb, S, MS)
        cols.append(np.einsum('abc,stu->asbtcu', orb, spn).reshape(216))
    return np.array(cols).T


index = np.arange(216).reshape(6, 6, 6)
unit = np.eye(216)
P12 = unit[index.transpose(1, 0, 2).ravel()]
P13 = unit[index.transpose(2, 1, 0).ravel()]
P23 = unit[index.transpose(0, 2, 1).ravel()]
antisym = (unit - P12 - P13 - P23 + P12 @ P23 + P23 @ P12) / 6
assert abs(np.trace(antisym) - 20) < 1e-10
assert np.allclose(antisym @ antisym, antisym, atol=1e-12)
antisym_basis = np.linalg.eigh(antisym)[1][:, -20:]

# ---------- 6j formula against explicit permutations, all terms ----------
allowed, projectors, degeneracy = [], {}, 0
for L in range(4):
    for S in (HALF, 3 * HALF):
        par = parents_of(L, S)
        if not par:
            continue
        A = parentage_projector(L, S)
        projectors[L, S] = A
        assert (A * A - A).applyfunc(sp.simplify) == sp.zeros(*A.shape)
        A_num = np.array(A.tolist(), dtype=float)
        exchange = (np.eye(len(par)) - 3 * A_num) / 2
        for k in range(2 * L + 1):
            for q in range(int(2 * S) + 1):
                X = parent_states(L, S, L - k, S - q)
                assert np.allclose(X.T @ X, np.eye(len(par)), atol=1e-10)
                assert np.allclose(P12 @ X, -X, atol=1e-10)
                assert np.allclose(X.T @ P23 @ X, exchange, atol=1e-10)
                assert np.allclose(X.T @ P13 @ X, exchange, atol=1e-10)
                assert np.allclose(X.T @ antisym @ X, A_num, atol=1e-10)
        count = sp.simplify(A.trace())
        assert count in (0, 1)
        if count == 1:
            allowed.append((L, S))
            degeneracy += int((2 * L + 1) * (2 * S + 1))
assert [term_name(*t) for t in allowed] == ['4S', '2P', '2D']
assert degeneracy == 20

# ---------- coefficients, first nonzero one positive ----------
cfp = {}
for L, S in allowed:
    A = projectors[L, S]
    row = [sp.simplify(A[0, j] / sp.sqrt(A[0, 0])) for j in range(A.shape[0])]
    cfp[L, S] = dict(zip(parents_of(L, S), row))
R = sp.Rational
claimed = {'4S': [0, 1, 0], '2P': [R(2, 9), R(1, 2), R(5, 18)],
           '2D': [0, R(1, 2), R(1, 2)]}
for t in allowed:
    squares = [sp.simplify(cfp[t].get(p, sp.Integer(0))**2) for p in PARENTS]
    assert squares == claimed[term_name(*t)]

# ---------- Coulomb repulsion, angular integrals by quadrature ----------
F0, F2 = 16.0, 10.0
x, wx = np.polynomial.legendre.leggauss(6)
phi = 2 * np.pi * np.arange(8) / 8
ct, ph = [g.ravel() for g in np.meshgrid(x, phi, indexing='ij')]
weight = np.repeat(wx, 8) * 2 * np.pi / 8
st = np.sqrt(1 - ct**2)
direction = np.array([st * np.cos(ph), st * np.sin(ph), ct])
Y = np.array([-np.sqrt(3 / (8*np.pi)) * st * np.exp(1j * ph),
              np.sqrt(3 / (4*np.pi)) * ct + 0j,
              np.sqrt(3 / (8*np.pi)) * st * np.exp(-1j * ph)])
assert np.allclose((Y.conj() * weight) @ Y.T, np.eye(3), atol=1e-12)
quad = np.zeros((36, 36), complex)
for i in range(3):
    for j in range(3):
        T = (Y.conj() * weight * direction[i] * direction[j]) @ Y.T
        T = np.kron(T, np.eye(2))
        quad += 1.5 * np.kron(T, T)
quad -= 0.5 * np.eye(36)
V12 = np.kron(F0 * np.eye(36) + F2 * quad, np.eye(6))
H = V12 + P23 @ V12 @ P23 + P13 @ V12 @ P13

X = parent_states(1, HALF, 1, HALF)
pair_matrix = X.T @ V12 @ X
pair_energy = dict(zip(PARENTS, np.diag(pair_matrix).real))
assert np.allclose(pair_matrix, np.diag(np.diag(pair_matrix)), atol=1e-10)
quad_value = {}
for Lb, Sb in PARENTS:
    quad_value[Lb, Sb] = (-4 + 6 * (-1)**Lb + 18 * (Lb == 0)) / 50
    assert abs(pair_energy[Lb, Sb] - F0 - F2 * quad_value[Lb, Sb]) < 1e-10

# ---------- number of 1S pairs, from an explicit pair projector ----------
orb0 = coupled(sp.Integer(1), 0, 1, 1)[:, :, 0]
spn0 = coupled(HALF, 0, HALF, HALF)[:, :, 0]
singlet_s = np.einsum('ab,st->asbt', orb0, spn0).reshape(36)
assert abs(singlet_s @ singlet_s - 1) < 1e-12
Q12 = np.kron(np.outer(singlet_s, singlet_s), np.eye(6))
pair_number = Q12 + P23 @ Q12 @ P23 + P13 @ Q12 @ P13

energy, pairs_found, predicted, all_states = {}, {}, [], []
for L, S in allowed:
    coeff = cfp[L, S]
    E = 3 * sum(float(c**2) * pair_energy[p] for p, c in coeff.items())
    energy[term_name(L, S)] = E
    seniority = 1 if (L, S) == (1, HALF) else 3
    expected_pairs = (3 - seniority) * (8 - 3 - seniority) / 12
    c_num = np.array([float(c) for c in coeff.values()])
    for k in range(2 * L + 1):
        for q in range(int(2 * S) + 1):
            psi = parent_states(L, S, L - k, S - q) @ c_num
            assert np.allclose(P23 @ psi, -psi, atol=1e-10)
            assert np.allclose(H @ psi, E * psi, atol=1e-9)
            assert np.allclose(pair_number @ psi, expected_pairs * psi,
                               atol=1e-10)
            all_states.append(psi)
            predicted.append(E)
    pairs_found[term_name(L, S)] = psi @ pair_number @ psi
all_states = np.array(all_states)
assert np.allclose(all_states @ all_states.T, np.eye(20), atol=1e-10)
spectrum = np.linalg.eigvalsh(antisym_basis.T @ H @ antisym_basis)
assert np.allclose(spectrum, np.sort(predicted), atol=1e-9)
ratio = ((energy['2P'] - energy['2D']) / (energy['2D'] - energy['4S']))
assert abs(ratio - 2 / 3) < 1e-10

# ---------- printed numbers ----------
print("6j symbols and A_ij (dimensionless):")
for (L, S), A in projectors.items():
    par = parents_of(L, S)
    for i in range(len(par)):
        for j in range(i, len(par)):
            w_orb, w_spin = sixj_pair(L, S, par[i], par[j])
            print(f" {term_name(L, S)} [{term_name(*par[i])},"
                  f"{term_name(*par[j])}] orbital {w_orb}, spin {w_spin},"
                  f" A = {A[i, j]}")
print("trace of A = number of p3 terms:",
      ", ".join(f"{term_name(*t)} {sp.simplify(A.trace())}"
                for t, A in projectors.items()))
print("states in the allowed terms:", degeneracy)
print("coefficients c and squares (dimensionless):")
for t in allowed:
    for p, c in cfp[t].items():
        print(f" {term_name(*t)} on {term_name(*p)}: c = {c} = {float(c):.6f},"
              f" c^2 = {sp.simplify(c**2)} = {float(c**2):.6f}")
print("mean number of 1S pairs:",
      ", ".join(f"{n} {abs(v):.6f}" for n, v in pairs_found.items()))
print(f"input F0 = {F0:.1f} eV, F2 = {F2:.1f} eV")
for p in PARENTS:
    print(f"p2 {term_name(*p)}: <P2(cos)> = {quad_value[p]:.2f},"
          f" energy = {pair_energy[p]:.3f} eV")
for name, E in energy.items():
    print(f"p3 {name}: energy from parents = {E:.3f} eV")
levels, counts = np.unique(np.round(spectrum, 6), return_counts=True)
for level, n in zip(levels, counts):
    print(f"direct diagonalization: {level:.3f} eV, degeneracy {n}")
print(f"E(2P)-E(2D) = {energy['2P'] - energy['2D']:.3f} eV")
print(f"E(2D)-E(4S) = {energy['2D'] - energy['4S']:.3f} eV")
print(f"ratio of the two intervals = {ratio:.6f}")
print("every check passed")
```

Output:

```
6j symbols and A_ij (dimensionless):
 2S [3P,3P] orbital -1/3, spin 1/6, A = 0
 4S [3P,3P] orbital -1/3, spin -1/3, A = 1
 2P [1S,1S] orbital 1/3, spin -1/2, A = 2/9
 2P [1S,3P] orbital -1/3, spin 1/2, A = -1/3
 2P [1S,1D] orbital 1/3, spin -1/2, A = -sqrt(5)/9
 2P [3P,3P] orbital 1/6, spin 1/6, A = 1/2
 2P [3P,1D] orbital 1/6, spin 1/2, A = sqrt(5)/6
 2P [1D,1D] orbital 1/30, spin -1/2, A = 5/18
 4P [3P,3P] orbital 1/6, spin -1/3, A = 0
 2D [3P,3P] orbital 1/6, spin 1/6, A = 1/2
 2D [3P,1D] orbital -sqrt(5)/10, spin 1/2, A = -1/2
 2D [1D,1D] orbital -1/10, spin -1/2, A = 1/2
 4D [3P,3P] orbital 1/6, spin -1/3, A = 0
 2F [1D,1D] orbital 1/5, spin -1/2, A = 0
trace of A = number of p3 terms: 2S 0, 4S 1, 2P 1, 4P 0, 2D 1, 4D 0, 2F 0
states in the allowed terms: 20
coefficients c and squares (dimensionless):
 4S on 3P: c = 1 = 1.000000, c^2 = 1 = 1.000000
 2P on 1S: c = sqrt(2)/3 = 0.471405, c^2 = 2/9 = 0.222222
 2P on 3P: c = -sqrt(2)/2 = -0.707107, c^2 = 1/2 = 0.500000
 2P on 1D: c = -sqrt(10)/6 = -0.527046, c^2 = 5/18 = 0.277778
 2D on 3P: c = sqrt(2)/2 = 0.707107, c^2 = 1/2 = 0.500000
 2D on 1D: c = -sqrt(2)/2 = -0.707107, c^2 = 1/2 = 0.500000
mean number of 1S pairs: 4S 0.000000, 2P 0.666667, 2D 0.000000
input F0 = 16.0 eV, F2 = 10.0 eV
p2 1S: <P2(cos)> = 0.40, energy = 20.000 eV
p2 3P: <P2(cos)> = -0.20, energy = 14.000 eV
p2 1D: <P2(cos)> = 0.04, energy = 16.400 eV
p3 4S: energy from parents = 42.000 eV
p3 2P: energy from parents = 48.000 eV
p3 2D: energy from parents = 45.600 eV
direct diagonalization: 42.000 eV, degeneracy 4
direct diagonalization: 45.600 eV, degeneracy 10
direct diagonalization: 48.000 eV, degeneracy 6
E(2P)-E(2D) = 2.400 eV
E(2D)-E(4S) = 3.600 eV
ratio of the two intervals = 0.666667
every check passed
```
